# When does the second subband of a quantum well begin to fill?

## Question

I have a quantum well 10 nm wide with infinitely high walls and an electron effective mass of $0.067\,m_e$. I am asked for the sheet density at which electrons begin to enter the second subband at zero temperature. The answer is supposed to be $4.7\times10^{12}$ cm$^{-2}$.

I took the constant two-dimensional density of states, $D=m/(\pi\hbar^2)$, and multiplied it by the energy of the second level, because the Fermi level has to reach $E_2$. With $E_2=0.2245$ eV this gives $6.3\times10^{12}$ cm$^{-2}$, which is too large. What also bothers me is that a different mass gives the same density. Surely a heavier electron has more states available? And would a real GaAs well behave like this?

## Answer

You have the right Fermi level but the wrong starting point for the count. There are no states between the band edge and $E_1$, so the first subband holds $D(E_2-E_1)$ electrons per area when the Fermi level reaches $E_2$, not $DE_2$. Since $E_2=4E_1$, your result is too large by the factor $4/3$. The independence of mass is real for hard walls and independent electrons, and it has a simple origin. Finite barriers and the electrons' own field, treated below, bring the mass back in.

### The levels and the count

Take independent electrons in one parabolic, isotropic band with two spin states. Let $z$ run across the well from 0 to $L$, and measure energy from the band edge inside it. The motion separates into a standing wave across the well and a plane wave along it:

$$
\psi\propto \sin\frac{j\pi z}{L}\,e^{i\mathbf k\cdot\mathbf r},\qquad j=1,2,\ldots
$$

The sine vanishes at both walls. Acting on $\psi$, the kinetic energy operator gives

$$
E_j(k)=E_j+\frac{\hbar^2k^2}{2m},\qquad E_j=\frac{\hbar^2\pi^2j^2}{2mL^2}.
$$

With $\hbar^2/(2m_e)=0.0381$ eV nm$^2$,

$$
E_1=\frac{0.0381\,\pi^2}{0.067\times10^2}\ \text{eV}=0.0561\ \text{eV},\qquad E_2=4E_1=0.2245\ \text{eV}.
$$

The separation is $E_2-E_1=3E_1=0.1684$ eV.

Now count the in-plane states in a periodic square of area $S$. Allowed wave vectors have spacing $2\pi/\sqrt S$ in each direction, so each occupies an area $(2\pi)^2/S$ in $k$-space. At zero temperature a subband is filled inside a disc of radius $k_F$. With two spins per wave vector,

$$
n=\frac{2}{S}\,\frac{\pi k_F^2}{(2\pi)^2/S}=\frac{k_F^2}{2\pi}.
$$

If the Fermi level is $E_F$, then $k_F^2=2m(E_F-E_1)/\hbar^2$, and

$$
n=\frac{m}{\pi\hbar^2}(E_F-E_1)=D(E_F-E_1).
$$

This shows where the subtraction of $E_1$ comes from: the disc has zero radius when $E_F=E_1$.

The lowest state of the second subband has $k=0$ and energy $E_2$. Filling therefore begins at $E_F=E_2$:

$$
n_c=D(E_2-E_1)=\frac{m}{\pi\hbar^2}\,\frac{3\hbar^2\pi^2}{2mL^2}=\frac{3\pi}{2L^2}.
$$

For $L=10$ nm this is $0.0471$ nm$^{-2}$. Since 1 nm$^{-2}$ is $10^{14}$ cm$^{-2}$,

$$
\boxed{n_c=4.7\times10^{12}\ \text{cm}^{-2}}
$$

The route through energies agrees: $D=27.99\times10^{12}$ cm$^{-2}$ eV$^{-1}$, and multiplying by $0.1684$ eV gives $4.71\times10^{12}$ cm$^{-2}$. Counting the discrete states of a periodic square 1500 nm on a side, without using the constant density of states, also gives $4.71\times10^{12}$ cm$^{-2}$.

### Why the mass cancels

A heavier electron does have more states per unit energy, in proportion to $m$. But its levels are closer together, in proportion to $1/m$. The two factors cancel.

The same fact can be put geometrically. At threshold, an electron at the edge of the first disc has the same energy as one at the bottom of subband 2. For an isotropic parabolic band, equal energy means equal total wave number:

$$
\left(\frac{\pi}{L}\right)^2+k_F^2=\left(\frac{2\pi}{L}\right)^2
\quad\Longrightarrow\quad k_F=\frac{\sqrt3\,\pi}{L}=0.544\ \text{nm}^{-1}.
$$

The Fermi wavelength is then $2\pi/k_F=2L/\sqrt3$, slightly longer than the well is wide. A square of side $L$ holds $n_cL^2=3\pi/2\approx4.7$ electrons on average. A wider well has a lower threshold, falling as $1/L^2$.

If the mass is $m_z$ across the well and $m_p$ in the plane, the first enters the level separation and the second the density of states. Then

$$
n_c=\frac{m_p}{\pi\hbar^2}\,\frac{3\hbar^2\pi^2}{2m_zL^2}=\frac{3\pi}{2L^2}\,\frac{m_p}{m_z}.
$$

So in this model the cancellation needs equal masses in the two directions, not a particular value of the mass. It does not carry over to the corrections below: doubling both masses raises the finite-barrier threshold from $2.5$ to $3.0\times10^{12}$ cm$^{-2}$, and doubling the mass lowers the hard-wall threshold with two-sided doping from $4.2$ to $3.8\times10^{12}$ cm$^{-2}$.

It also survives an isotropic nonparabolic band in this hard-wall model. Take a single envelope that vanishes at the walls and the energy law

$$
E\left(1+\frac{E}{E_g}\right)=\frac{\hbar^2}{2m}\left(k_z^2+k^2\right).
$$

The left side increases with $E$ for positive energy, so equal energies still mean equal total wave numbers, and $k_F$ is unchanged. With a rough gap $E_g=1.5$ eV the two levels become 0.0542 and 0.1983 eV. Their separation shrinks to 0.144 eV, but the density of states rises. To see by how much, put $k_z=\pi/L$, solve for $k^2$ and differentiate $n=k^2/(2\pi)$, which gives $dn/dE=D(1+2E/E_g)$. Integrating between the new levels,

$$
n_c=D\left[(E_2-E_1)+\frac{E_2^2-E_1^2}{E_g}\right]
=27.99\,(0.1441+0.0243)\times10^{12}\ \text{cm}^{-2},
$$

which is again $4.71\times10^{12}$ cm$^{-2}$.

### Just above the threshold

Return to the parabolic band. For $E_2<E_F<E_3$, both open subbands have the same density of states, so

$$
n=D(E_F-E_1)+D(E_F-E_2)=n_c+2D(E_F-E_2).
$$

The second term on the right is twice the population of subband 2. Hence

$$
n_2=\frac{n-n_c}{2}.
$$

Added electrons divide equally between the two subbands. At $n=1.2\,n_c$ the formula gives $n_2=0.1\,n_c$; filling the lowest states of the 1500 nm square gives $0.0999\,n_c$. The third subband opens at $E_F=9E_1$, where $n=D(8E_1+5E_1)=13n_c/3$.

### What finite barriers do

For a GaAs well between AlGaAs barriers, take a rough barrier height $V_0=0.25$ eV and barrier mass $m_b=0.09\,m_e$, with $m_w=0.067\,m_e$ in the well. The hard-wall $E_2$ lies 0.026 eV below the top of this barrier, so treating the wall as impenetrable is not justified.

Put $z=0$ at the centre for this calculation. Inside the well the even state is $\cos qz$ and the odd state $\sin qz$; outside, both decay as $e^{-\kappa|z|}$. The wave function and $\psi'/m$ are continuous at $z=L/2$; the second condition keeps the probability current continuous. Dividing the derivative condition by the first condition gives

$$
\frac{q}{m_w}\tan\frac{qL}{2}=\frac{\kappa}{m_b}\quad\text{(even)},\qquad
-\frac{q}{m_w}\cot\frac{qL}{2}=\frac{\kappa}{m_b}\quad\text{(odd)}.
$$

As $V_0\to\infty$, $\kappa$ diverges and the lowest solutions return to $q=\pi/L$ and $2\pi/L$.

The decay constant depends on the in-plane motion, because the masses differ. Equating the energies inside and outside,

$$
\frac{\hbar^2q^2}{2m_w}+\frac{\hbar^2k^2}{2m_w}
=V_0+\frac{\hbar^2k^2}{2m_b}-\frac{\hbar^2\kappa^2}{2m_b},
$$

so

$$
\frac{\hbar^2\kappa^2}{2m_b}=V_0+\frac{\hbar^2k^2}{2}\left(\frac1{m_b}-\frac1{m_w}\right)-\frac{\hbar^2q^2}{2m_w}.
$$

The first two terms on the right act as an effective barrier. Here $m_b>m_w$, so it is lower for an electron that moves along the well.

At $k=0$ the levels are 0.0307 and 0.1204 eV. The upper one has dropped by 0.104 eV and the lower one by 0.025 eV, which leaves a separation of 0.090 eV. Solving $E_1(k_F)=E_2(0)$ gives $k_F=0.399$ nm$^{-1}$, and therefore

$$
n_c=\frac{(0.399)^2}{2\pi}\ \text{nm}^{-2}=2.5\times10^{12}\ \text{cm}^{-2}.
$$

This is 46% below the hard-wall value, with the well width and well mass held fixed. The second digit depends on the rough inputs: a barrier of 0.20 or 0.30 eV gives about $2.4$ or $2.7\times10^{12}$ cm$^{-2}$. Nonparabolicity need not cancel once the barriers are finite, and its effect depends on the matching rule. Take rough gaps of 1.5 eV in the well and 1.9 eV in the barrier, with $E$ measured from the local band edge. Using $m(1+E/E_g)$ in the $\psi'/m$ condition gives about $2.6\times10^{12}$ cm$^{-2}$; the band-edge masses give $2.5$ and $m(1+2E/E_g)$ gives $2.7\times10^{12}$ cm$^{-2}$.

### The field of the electrons themselves

Go back to hard walls, with $z$ from 0 to $L$. Suppose the electrons come from donors placed equally on both sides. Poisson's equation for the electron's potential energy $U$ is

$$
U''=-A|\phi_1|^2,\qquad A=\frac{e^2n}{\varepsilon},\qquad
|\phi_1|^2=\frac{1-\cos2\pi x}{L},\quad x=\frac zL.
$$

The negative sign makes $U$ highest in the middle, where the electrons repel one another most. By symmetry the slope is $+A/2$ at the left wall and $-A/2$ at the right. Integrating twice, with $U(0)=0$,

$$
U=AL\left[\frac{x-x^2}{2}+\frac{1-\cos2\pi x}{4\pi^2}\right].
$$

To first order the level separation changes by the average of $U$ in state 2 minus that in state 1. The difference of the two probability densities is $(\cos2\pi x-\cos4\pi x)/L$. Constants and the term linear in $x$ integrate to zero against it. For the rest, use

$$
\int_0^1x^2\cos(2\pi px)\,dx=\frac1{2\pi^2p^2},\qquad
\int_0^1\cos^2(2\pi x)\,dx=\frac12 .
$$

The $-x^2/2$ term contributes $-1/(4\pi^2)+1/(16\pi^2)$, and the cosine term contributes $-1/(8\pi^2)$. Thus

$$
\delta(E_2-E_1)=-\frac{5}{16\pi^2}\,\frac{e^2nL}{\varepsilon}.
$$

With relative permittivity 12.9 this is $-0.021$ eV at the hard-wall $n_c$. The separation shrinks because the first state is concentrated where $U$ is high, while the second has a node there.

The threshold must be consistent with its own density. Let $s$ be the new threshold divided by the old one. Then $s=1-(0.0209/0.1684)s$, so $s=0.89$ and the threshold is $4.2\times10^{12}$ cm$^{-2}$. The full self-consistent solution also gives $4.2\times10^{12}$ cm$^{-2}$.

With all donors on one side, the self-consistent threshold is $4.6\times10^{12}$ cm$^{-2}$. This being close to 4.7 does not mean that the field is weak: at the donor-side wall it is 0.65 MV/cm. Relative to two-sided doping at the same density, the donors add a uniform field. Its potential, measured from the value at the centre, is odd about the centre, so its first-order effect on the symmetric well's levels vanishes, and its effect on the threshold comes from higher orders.

### Exchange

Exchange lowers the energy of an electron through the filled states of the same spin. Write $c=e^2/(4\pi\varepsilon)$. The in-plane Fourier transform of the Coulomb energy at separation $|z-z'|$ is $2\pi c\,e^{-q|z-z'|}/q$. Averaging over the standing waves gives the factor

$$
F_{j1}(q)=\iint \phi_j\phi_1(z)\,\phi_j\phi_1(z')\,e^{-q|z-z'|}\,dz\,dz',
$$

and the unscreened first-order shift is

$$
\Sigma_j(\mathbf k)=-\int_{k'<k_F}\frac{d^2k'}{(2\pi)^2}\,\frac{2\pi c}{q}F_{j1}(q),\qquad q=|\mathbf k-\mathbf k'|.
$$

For subband 2 at $k=0$, the angle integral is $2\pi$. For subband 1 at $k_F$, draw circles of radius $q$ around a point on the disc's edge; the part inside the disc spans an angle $2\arccos(q/2k_F)$. The area element supplies a factor $q$, which cancels the $1/q$:

$$
\Sigma_2(0)=-c\int_0^{k_F}F_{21}\,dq,\qquad
\Sigma_1(k_F)=-\frac c\pi\int_0^{2k_F}\arccos\frac{q}{2k_F}\,F_{11}\,dq .
$$

At the hard-wall threshold these are $-0.008$ and $-0.021$ eV. At threshold these two states must have equal energy. Exchange lowers the one at the disc's edge by 0.0135 eV more, which widens the separation between these two states, so the in-plane kinetic energy at the edge, $\hbar^2k_F^2/(2m)=n/D$, must be larger by about that amount. Multiplied by $D$, this raises the threshold by about $0.4\times10^{12}$ cm$^{-2}$. Screening and correlation are left out, so this is an estimate of size. The equal-energy condition also neglects exchange among the first electrons in subband 2. In this unscreened model that makes the onset a small jump, about $0.02\times10^{12}$ cm$^{-2}$, at a density lower by a similar amount.

### Temperature

Integrating the Fermi function over a constant density of states gives

$$
n_j=D\int_{E_j}^{\infty}\frac{dE}{e^{(E-\mu)/k_BT}+1}
=Dk_BT\ln\left(1+e^{(\mu-E_j)/k_BT}\right).
$$

This is positive at any nonzero temperature, so the sharp threshold belongs to $T=0$. With the total density held at the hard-wall $n_c$, subband 2 already contains 1.9% of the electrons at 77 K and 7.4% at 300 K.

### Comparison with a GaAs well

The width and mass are ordinary for GaAs, but $4.7\times10^{12}$ cm$^{-2}$ is high for a modulation-doped well, where densities are roughly $10^{11}$ to $10^{12}$ cm$^{-2}$. Of the corrections sized here, the finite barrier is the largest. One extra monolayer of width, about 0.28 nm, lowers the hard-wall threshold to $4.5\times10^{12}$ cm$^{-2}$. Supplying the electrons is a separate difficulty. With one-sided doping, a field of 0.65 MV/cm across an undoped spacer of, say, 5 nm lowers the barrier's band edge by 0.32 eV at the donors, if the permittivity is the same there. Electrons collect beside the donors once this edge falls below the Fermi level. Measured from the well's band edge at the donor-side wall, the hard-wall Fermi level at threshold is at least the bare $E_2=0.22$ eV, because the electrostatic energy only rises from that wall into the well. In the self-consistent hard-wall solutions it is about 0.43 eV for one-sided and 0.29 eV for two-sided doping. Finite barriers lower the levels, so these values cannot be compared directly with the 0.25 eV barrier. With one-sided doping and the 5 nm spacer, however, the barrier edge at the donors lies about 0.07 eV below the well's band edge, so the well cannot hold that density in this arrangement. The same test applies to the finite-barrier threshold. At $2.5\times10^{12}$ cm$^{-2}$ one-sided doping gives 0.35 MV/cm, which leaves the barrier edge at the donors only 0.07 eV above the well's band edge, below even the field-free $E_2=0.12$ eV; the self-consistent Fermi level at this density is about 0.19 to 0.20 eV. With this spacer the Fermi level of a one-sided well meets the barrier edge near $1.6\times10^{12}$ cm$^{-2}$, before the second subband is reached. This takes the bare band edge as the limit; if a donor level 0.05 or 0.1 eV below the edge pins the Fermi level, filling stops near $1.2$ or $0.8\times10^{12}$ cm$^{-2}$.

These corrections were computed separately and should not be added: finite barriers change the wave functions and the density that enter the electrostatic and exchange shifts. For your exercise the answer is $3\pi/(2L^2)$. For this GaAs well, the finite-barrier value of about $2.5\times10^{12}$ cm$^{-2}$ is the better starting point, provided the doping or a gate can supply that density. With two-sided doping the electrons' own field lowers it to roughly $2.2\times10^{12}$ cm$^{-2}$. With 5 nm spacers the Fermi level then lies only about 0.04 eV below the barrier edge at the donors; with 10 nm spacers it lies above it. The numerical output below lists the main values for the separate corrections.

## Table of computed values

```
well width L: 10 nm
effective mass: 0.067 m_e
hbar^2/(2 m_e): 0.0381 eV nm^2
hard wall E1: 0.05612 eV
hard wall E2 (Fermi level at threshold): 0.2245 eV
hard wall E2 - E1: 0.1684 eV
density of states per subband: 27.99 1e12 cm^-2/eV
Fermi wave number at threshold: 0.5441 nm^-1
threshold density n_c, formula: 4.712 1e12 cm^-2
threshold density, counted box states: 4.712 1e12 cm^-2
n2/n_c when n = 1.2 n_c, counted: 0.0999
band gap used (rough): 1.5 eV
nonparabolic E1: 0.05417 eV
nonparabolic E2: 0.1983 eV
nonparabolic threshold density: 4.712 1e12 cm^-2
barrier height used (rough): 0.25 eV
barrier mass used (rough): 0.09 m_e
barrier minus hard wall E2: 0.0255 eV
finite barrier E1: 0.03069 eV
finite barrier E2: 0.1204 eV
finite barrier Fermi wave number: 0.399 nm^-1
finite barrier threshold density: 2.53 1e12 cm^-2
finite barrier change of threshold: -46.2 %
relative permittivity used (rough): 12.9
first-order electrostatic gap shift at n_c: -0.0209 eV
two-sided doping, self-consistent gap: 0.151 eV
two-sided doping, threshold density: 4.21 1e12 cm^-2
two-sided doping, field at each wall: 0.296 MV/cm
one-sided doping, self-consistent gap: 0.165 eV
one-sided doping, threshold density: 4.61 1e12 cm^-2
one-sided doping, field at donor-side wall: 0.647 MV/cm
exchange shift of subband 1 at k_F: -0.0214 eV
exchange shift of subband 2 at k = 0: -0.00786 eV
exchange change of separation: 0.0135 eV
same, as density (first order): 0.379 1e12 cm^-2
thermal energy at 300 K: 0.0259 eV
share in subband 2 at n_c, 77 K: 1.9 %
share in subband 2 at n_c, 300 K: 7.38 %
monolayer used (rough): 0.28 nm
threshold for one monolayer more: 4.46 1e12 cm^-2
```
